# Twin fraction and habit plane of a twinned martensite, worked for In–Tl

I want the conditions under which a finely twinned martensite can meet its austenite on an invariant plane, together with the twin fraction and the plane itself. I treat a general pair of variants first, then a cubic-to-tetragonal pair, and finish with a model In–Tl crystal.

## Premises and conventions

- The undistorted austenite is the reference state, with deformation gradient $I$. Vectors are columns, $(\mathbf a\otimes\mathbf n)\mathbf x=\mathbf a(\mathbf n\cdot\mathbf x)$, and $\mathbf n,\mathbf m$ are unit normals in the reference state.
- The two martensite variants have symmetric, positive definite stretches $U$ and $V$. Symmetry relates them, so they have the same eigenvalues.
- The variants are twins: there are a rotation $Q$ and a vector $\mathbf a\neq0$ with
$$QV=U+\mathbf a\otimes\mathbf n. \tag{1}$$
This is the condition that the deformation be continuous across a plane with normal $\mathbf n$.
- A fine laminate with volume fraction $f$ of the second variant is represented by its average gradient
$$F(f)=(1-f)U+f\,QV=U+f\,\mathbf a\otimes\mathbf n,\qquad 0\le f\le1. \tag{2}$$
- The laminate meets austenite on an invariant plane if, for some rotation $R$ and vector $\mathbf b$ (zero allowed),
$$RF(f)=I+\mathbf b\otimes\mathbf m. \tag{3}$$
- $U^2-I$ is invertible.

Throughout, $C(f)=F(f)^{T}F(f)$.

## Step 1: when does a gradient leave a plane invariant?

I claim that (3) can be solved for a given $F$ exactly when the ordered eigenvalues of $C=F^TF$ satisfy
$$\lambda_1\le1,\qquad \lambda_2=1,\qquad \lambda_3\ge1. \tag{4}$$

**Necessity.** Since $R$ drops out of $F^TF$, (3) gives
$$C-I=\mathbf m\otimes\mathbf c+\mathbf c\otimes\mathbf m,\qquad \mathbf c=\mathbf b+\tfrac12|\mathbf b|^2\mathbf m .$$
This matrix has rank at most two, so one eigenvalue is zero. Call the others $\mu_\pm$. The trace gives $\mu_++\mu_-=2\,\mathbf m\cdot\mathbf c$, and the trace of the square gives $\mu_+^2+\mu_-^2=2(\mathbf m\cdot\mathbf c)^2+2|\mathbf c|^2$. Hence
$$\mu_+\mu_-=(\mathbf m\cdot\mathbf c)^2-|\mathbf c|^2\le0$$
by the Cauchy–Schwarz inequality. Zero therefore lies between the other two eigenvalues of $C-I$, which is (4).

**Sufficiency.** Let (4) hold, with orthonormal eigenvectors $\mathbf v_k$. For any $\mathbf x$,
$$|F\mathbf x|^2-|\mathbf x|^2=(\lambda_3-1)(\mathbf v_3\cdot\mathbf x)^2-(1-\lambda_1)(\mathbf v_1\cdot\mathbf x)^2 .$$
This difference of squares factorises. If $\lambda_3>\lambda_1$, it vanishes on the planes with normals
$$\mathbf m=\frac{\sqrt{\lambda_3-1}\,\mathbf v_3\pm\sqrt{1-\lambda_1}\,\mathbf v_1}{\sqrt{\lambda_3-\lambda_1}} . \tag{5}$$
If $\lambda_3=\lambda_1=1$, it vanishes everywhere and any plane will do.

On such a plane $F$ preserves all lengths, hence all angles. It takes an orthonormal pair in the plane to another orthonormal pair, and some rotation $R$ takes that pair back. So $RF$ leaves every vector of the plane fixed. With $\mathbf b=RF\mathbf m-\mathbf m$, splitting $\mathbf x$ into its part in the plane and its part along $\mathbf m$ gives $RF\mathbf x=\mathbf x+\mathbf b(\mathbf m\cdot\mathbf x)$, which is (3).

## Step 2: the unit eigenvalue fixes the twin fraction

I need $\det(C(f)-I)=0$. Put $A=U^2-I$ and $\mathbf u=U\mathbf a$. From (2),
$$C(f)-I=A+\mathbf n\otimes\mathbf w+\mathbf w\otimes\mathbf n,\qquad \mathbf w=f\mathbf u+\tfrac12f^2|\mathbf a|^2\mathbf n .$$
Sylvester's identity $\det(I+XY)=\det(I+YX)$ reduces the determinant to a two-by-two one:
$$\frac{\det(C(f)-I)}{\det A}=(1+\mathbf n\cdot A^{-1}\mathbf w)^2-(\mathbf n\cdot A^{-1}\mathbf n)(\mathbf w\cdot A^{-1}\mathbf w).$$
Define
$$\delta=\mathbf a\cdot U(U^2-I)^{-1}\mathbf n=\mathbf u\cdot A^{-1}\mathbf n,\quad k=\mathbf n\cdot A^{-1}\mathbf n,\quad r=\mathbf u\cdot A^{-1}\mathbf u,\quad t=\tfrac12f^2|\mathbf a|^2 .$$
The right-hand side becomes
$$(1+f\delta+tk)^2-k(f^2r+2ft\delta+t^2k)=1+2f\delta+f^2\delta^2+2tk-f^2kr,$$
because the terms $2ft\delta k$ and $t^2k^2$ cancel. After inserting $t$, this is a quadratic in $f$:
$$\frac{\det(C(f)-I)}{\det A}=1+2\delta f+\kappa f^2,\qquad \kappa=\delta^2+k|\mathbf a|^2-kr .$$

I can find $\kappa$ without evaluating $k$ or $r$. At $f=1$, (1) gives $C(1)=V^2$. Since $V$ and $U$ share their eigenvalues, $\det(C(1)-I)=\det A$. Thus $1+2\delta+\kappa=1$, so $\kappa=-2\delta$ and
$$\det(C(f)-I)=\det(U^2-I)\,[\,1+2\delta f(1-f)\,]. \tag{6}$$

A zero requires $f(1-f)=-1/(2\delta)$. For $0\le f\le1$ the left side covers the interval from $0$ to $\tfrac14$. The right side is nonzero and lies in that interval exactly when $\delta\le-2$. The solutions are then
$$f=\tfrac12\left(1-\sqrt{1+2/\delta}\right)\quad\text{or}\quad 1-f. \tag{7}$$

## Step 3: the unit eigenvalue must be the middle one

At a fraction from (7), let the eigenvalues of $C$ be $1,\lambda,\mu$. Condition (4) says that $\lambda$ and $\mu$ do not lie strictly on the same side of 1:
$$(\lambda-1)(1-\mu)=\lambda+\mu-\lambda\mu-1\ge0. \tag{8}$$
The determinant and trace of $C$ supply the product and the sum.

**Product.** We have $\det F(f)=\det U\,(1+f\,\mathbf n\cdot U^{-1}\mathbf a)$. At $f=1$ this equals $\det(QV)=\det U$, so $\mathbf n\cdot U^{-1}\mathbf a=0$. Hence $\det F(f)=\det U$ for every $f$, and $\lambda\mu=\det U^2$.

**Sum.** From (2), $\operatorname{tr}C(f)=\operatorname{tr}U^2+2f\,\mathbf a\cdot U\mathbf n+f^2|\mathbf a|^2$. At $f=1$ this equals $\operatorname{tr}V^2=\operatorname{tr}U^2$, so $2\,\mathbf a\cdot U\mathbf n=-|\mathbf a|^2$. Therefore
$$\operatorname{tr}C(f)=\operatorname{tr}U^2-f(1-f)|\mathbf a|^2=\operatorname{tr}U^2+\frac{|\mathbf a|^2}{2\delta},$$
where the last step uses $f(1-f)=-1/(2\delta)$. Since $\lambda+\mu=\operatorname{tr}C-1$, (8) becomes
$$\eta=\operatorname{tr}U^2-\det U^2-2+\frac{|\mathbf a|^2}{2\delta}\ge0. \tag{9}$$

Both fractions in (7) give the same $\eta$. Under the stated premises, an invariant plane therefore exists for some $f$ between 0 and 1 if and only if
$$\boxed{\delta\le-2\quad\text{and}\quad\eta\ge0},$$
with the fraction given by (7) and the habit normal by (5).

## Step 4: a tetragonal pair

Let $\alpha$ be the doubled stretch and $\gamma$ the stretch along the unique axis. On the cubic axes I take
$$U=\operatorname{diag}(\gamma,\alpha,\alpha),\qquad V=\operatorname{diag}(\alpha,\gamma,\alpha),\qquad \alpha\ne\gamma,\quad \alpha,\gamma\ne1 .$$
I try the twin normal and vector
$$\mathbf n=\frac{1}{\sqrt2}(1,1,0),\qquad \mathbf a=\frac{\sqrt2(\alpha^2-\gamma^2)}{\alpha^2+\gamma^2}(\gamma,-\alpha,0). \tag{10}$$

To verify (1), I first compute
$$|\mathbf a|^2=\frac{2(\alpha^2-\gamma^2)^2}{\alpha^2+\gamma^2},\qquad U\mathbf a+\tfrac12|\mathbf a|^2\mathbf n=(\alpha^2-\gamma^2)\,\mathbf p,\qquad \mathbf p=\frac{1}{\sqrt2}(1,-1,0). \tag{11}$$
Since $\mathbf p\otimes\mathbf n+\mathbf n\otimes\mathbf p=\operatorname{diag}(1,-1,0)$,
$$C(1)=U^2+(\alpha^2-\gamma^2)\operatorname{diag}(1,-1,0)=V^2 .$$
Also $\mathbf n\cdot U^{-1}\mathbf a=0$, so $\det(U+\mathbf a\otimes\mathbf n)=\det U>0$. Hence $Q=(U+\mathbf a\otimes\mathbf n)V^{-1}$ is orthogonal with positive determinant. It is a rotation, and (1) holds.

Now I evaluate $\delta$:
$$\delta=\frac{\alpha^2-\gamma^2}{\alpha^2+\gamma^2}\left[\frac{\gamma^2}{\gamma^2-1}-\frac{\alpha^2}{\alpha^2-1}\right]
=\frac{(\alpha^2-\gamma^2)^2}{(\alpha^2+\gamma^2)(\alpha^2-1)(\gamma^2-1)}. \tag{12}$$
It follows that $|\mathbf a|^2/(2\delta)=(\alpha^2-1)(\gamma^2-1)$. Inserting this in (9),
$$\eta=2\alpha^2+\gamma^2-\alpha^4\gamma^2-2+(\alpha^2-1)(\gamma^2-1)=(\alpha^2-1)(1-\alpha^2\gamma^2). \tag{13}$$

## Step 5: the small-strain limit

Write $\alpha=1+se_1$ and $\gamma=1+se_3$, with fixed $e_1,e_3$ and $s\to0^+$. To leading order,
$$\alpha^2-1=2se_1,\quad \gamma^2-1=2se_3,\quad \alpha^2-\gamma^2=2s(e_1-e_3),\quad \alpha^2+\gamma^2=2 .$$
Equations (12) and (13) then give
$$\delta\to\frac{(e_1-e_3)^2}{2e_1e_3},\qquad \frac{\eta}{s^2}\to-4e_1(e_1+e_3),\qquad 1+\frac2\delta\to\left(\frac{e_1+e_3}{e_1-e_3}\right)^2 .$$

I assume $e_1(e_1+e_3)<0$. Then $e_1e_3<-e_1^2<0$, so the limit of $\delta$ is negative. The limit of $1+2/\delta$ is positive, so the limit of $\delta$ lies below $-2$. The limit of $\eta/s^2$ is positive. Both existence conditions therefore hold for all sufficiently small $s$.

To identify the root, note that $e_1-e_3$ has the sign of $e_1$, while $e_1+e_3$ has the opposite sign. The positive square root thus tends to $-(e_1+e_3)/(e_1-e_3)$, and (7) gives
$$f\to\frac12\left(1+\frac{e_1+e_3}{e_1-e_3}\right)=\frac{e_1}{e_1-e_3},\qquad 1-f\to\frac{-e_3}{e_1-e_3}. \tag{14}$$

## Step 6: the habit plane in components

I take the case $\alpha<1<\alpha\gamma$ with $\delta\le-2$. By (13), $\eta>0$. Using (11) in $C(f)$,
$$C(f)=U^2+f(\alpha^2-\gamma^2)\operatorname{diag}(1,-1,0)-f(1-f)|\mathbf a|^2\,\mathbf n\otimes\mathbf n .$$
At the selected fraction, define
$$\tau=\tfrac12f(1-f)|\mathbf a|^2=-\frac{|\mathbf a|^2}{4\delta}=\tfrac12(1-\alpha^2)(\gamma^2-1).$$
The third cubic axis is an eigenvector with eigenvalue $\alpha^2$. The remaining block of $C-I$ has diagonal entries
$$g_1=\gamma^2-1-f(\gamma^2-\alpha^2)-\tau,\qquad g_2=\alpha^2-1+f(\gamma^2-\alpha^2)-\tau, \tag{15}$$
and off-diagonal entry $-\tau$.

One eigenvalue of $C$ is 1, and $\det C=\alpha^4\gamma^2$, so the three eigenvalues are
$$\lambda_1=\alpha^2,\qquad\lambda_2=1,\qquad\lambda_3=\alpha^2\gamma^2 .$$
(The eigenvalue 1 must belong to the two-by-two block because $\alpha\ne1$.) That block of $C-I$ therefore has rank one and equals $(\lambda_3-1)\,\mathbf q\otimes\mathbf q$, where $\mathbf q=\mathbf v_3$ is a unit vector. Comparing entries gives
$$(\lambda_3-1)q_1^2=g_1,\qquad(\lambda_3-1)q_2^2=g_2,\qquad(\lambda_3-1)q_1q_2=-\tau<0 .$$
So $q_1$ and $q_2$ have opposite signs. With $q_1>0$, (5) becomes
$$\mathbf m=\frac{\left(\sqrt{g_1},\,-\sqrt{g_2},\,\pm\sqrt{1-\alpha^2}\right)}{\alpha\sqrt{\gamma^2-1}} . \tag{16}$$
Replacing $f$ by $1-f$ in (15) gives the planes for the other fraction.

The magnitude of the shape strain follows from (3). Its determinant gives $\mathbf b\cdot\mathbf m=\alpha^2\gamma-1$, and the trace of $C$ equals $3+2\,\mathbf b\cdot\mathbf m+|\mathbf b|^2$. Thus
$$|\mathbf b|^2=\alpha^2+\alpha^2\gamma^2-2\alpha^2\gamma=\alpha^2(\gamma-1)^2,\qquad |\mathbf b|=\alpha(\gamma-1). \tag{17}$$

## Numerical illustration: a model In–Tl crystal

I model an In–Tl crystal as a cubic austenite with a tetragonal martensite. The assumed stretches are $\alpha=$ 0.99 and $\gamma=$ 1.02. The numbers below belong to this model. Its strains are $e_1=\alpha-1=$ −0.0100 and $e_3=\gamma-1=$ 0.0200.

Equations (12) and (13) give $\delta=$ −2.238 and $\eta=$ 3.92 × 10⁻⁴. The first is below $-2$ and the second is positive, so the invariant plane exists.

From (7), the two admissible fractions of the second variant are

- $f=$ 0.3368, and
- $1-f=$ 0.6632.

The small-strain formula (14) gives 0.3333 for the smaller one. The finite-strain value is larger by 1.05 percent of this limit.

For the smaller fraction and the upper sign, (16) gives the habit normal on the cubic axes of the austenite:

- $m_1=$ 0.7051
- $m_2=$ −0.0144
- $m_3=$ 0.7089

This normal makes an angle of 0.839 degrees with the cubic direction $[101]$. The shape strain (17) has magnitude $|\mathbf b|=$ 0.0198.